# Neutral fraction of negative-U interstitial hydrogen where H+ and H- balance: test program

```python
"""
Result under test: for interstitial hydrogen with U = E(+) + E(-) - 2 E(0),
the neutral fraction at equal H+ and H- populations is
    f = 1 / (1 + exp(-U / (2 kT))),   with -U = |U| for negative U.
H+ has no electron, H0 one (two spin states), H- two (singlet).
Energies are relaxed energies in eV; mu is the electron chemical potential.
If site or vibrational weights w differ, exp is multiplied by
    R = sqrt(w_plus * w_minus) / w_zero.
The example uses rough, round parameters in the regime of hydrogen in SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

K_EV = const.k / const.e


def crossing_fraction(u_eff, kt, weight_ratio=1.0):
    return 1.0 / (1.0 + weight_ratio * np.exp(-u_eff / (2 * kt)))


def fock_populations(level, u_eff, mu, kt, field=0.0):
    """Thermal H+, H0, H- probabilities from a four-state Hamiltonian."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    up = np.kron(lower, np.eye(2))
    down = np.kron(np.diag([1.0, -1.0]), lower)
    n_up, n_down = up.T @ up, down.T @ down
    ham = (level - mu) * (n_up + n_down) + u_eff * n_up @ n_down
    ham = ham + field * (up.T @ down + down.T @ up)
    energy, vectors = np.linalg.eigh(ham)
    weights = np.exp(-(energy - energy.min()) / kt)
    rho = (vectors * (weights / weights.sum())) @ vectors.T
    return np.array([rho[0, 0], rho[1, 1] + rho[2, 2], rho[3, 3]])


def fock_crossing(level, u_eff, kt, field=0.0):
    def imbalance(mu):
        p = fock_populations(level, u_eff, mu, kt, field)
        return p[0] - p[2]
    center = level + u_eff / 2
    mu = brentq(imbalance, center - 0.37, center + 0.51, xtol=1e-13)
    return mu, fock_populations(level, u_eff, mu, kt, field)


# Diagonalization against the crossing formula, for both signs of U.
for u_test in (-1.2, -0.5, -0.1, 0.2):
    for kt_test in (0.04, 0.086, 0.15):
        mu_test, pop = fock_crossing(2.5, u_test, kt_test)
        assert np.isclose(pop[1], crossing_fraction(u_test, kt_test),
                          rtol=1e-7)
        assert abs(mu_test - (2.5 + u_test / 2)) < 1e-8

# A large field leaves one neutral spin state and changes the prefactor.
field_test, kt_test = 0.3, 0.03
_, pop = fock_crossing(2.5, -1.0, kt_test, field_test)
u_lowest = -1.0 + 2 * field_test
assert np.isclose(pop[1], 1 / (1 + 2 * np.exp(-u_lowest / (2 * kt_test))),
                  rtol=1e-6)

# Mass action and the dependence on mu, away from the crossing.
for mu_test in (1.8, 1.95, 2.0, 2.1, 2.25):
    pop = fock_populations(2.5, -1.0, mu_test, 0.1)
    assert np.isclose(pop[0] * pop[2] / pop[1]**2, np.exp(10) / 4, rtol=1e-8)
    assert np.isclose(pop[1], 1 / (1 + np.exp(5)
                      * np.cosh((mu_test - 2.0) / 0.1)), rtol=1e-8)
peak = minimize_scalar(lambda m: -fock_populations(2.5, -1.0, m, 0.1)[1],
                       bounds=(1.7, 2.4), method="bounded",
                       options={"xatol": 1e-9})
assert abs(peak.x - 2.0) < 1e-5
assert np.isclose(-peak.fun, crossing_fraction(-1.0, 0.1), rtol=1e-8)

# Lattice relaxation: integrate over one coordinate q in angstrom.
bare_u, coupling, stiffness = 0.4, 2.8, 5.6
q_grid = np.linspace(-4, 5, 18001)
dq = q_grid[1] - q_grid[0]


def lattice_crossing(stiff, sites, kt):
    """Return mu, neutral fraction from integrated Boltzmann weights."""
    log_weight = []
    for n in range(3):
        energy = (2.5 * n + bare_u * (n == 2) + stiff[n] * q_grid**2 / 2
                  - coupling * n * q_grid)
        low = energy.min()
        integral = np.exp(-(energy - low) / kt).sum() * dq
        spin = 2 if n == 1 else 1
        log_weight.append(np.log(spin * sites[n] * integral) - low / kt)
    log_weight = np.array(log_weight)
    mu = brentq(lambda m: log_weight[0] - log_weight[2] - 2 * m / kt,
                -5, 8, xtol=1e-13)
    total = log_weight + np.arange(3) * mu / kt
    prob = np.exp(total - total.max())
    return mu, prob[1] / prob.sum()


relaxed_u = bare_u - coupling**2 / stiffness
_, f_lattice = lattice_crossing([stiffness] * 3, [1, 1, 1], 0.1)
assert np.isclose(f_lattice, crossing_fraction(relaxed_u, 0.1), rtol=1e-7)
assert abs(f_lattice - crossing_fraction(bare_u, 0.1)) > 0.5

stiff_test, sites_test = np.array([4.0, 5.6, 8.0]), np.array([4, 3, 1])
mu_lattice, f_lattice = lattice_crossing(stiff_test, sites_test, 0.1)
n_el = np.arange(3)
relaxed = (2.5 * n_el + bare_u * (n_el == 2)
           - (coupling * n_el)**2 / (2 * stiff_test))
w_test = sites_test / np.sqrt(stiff_test)
r_test = np.sqrt(w_test[0] * w_test[2]) / w_test[1]
u_test = relaxed[0] + relaxed[2] - 2 * relaxed[1]
assert np.isclose(f_lattice, crossing_fraction(u_test, 0.1, r_test), rtol=1e-6)
mu_formula = ((relaxed[2] - relaxed[0]) / 2
              + 0.05 * np.log(w_test[0] / w_test[2]))
assert abs(mu_lattice - mu_formula) < 1e-6


# Exact canonical sum for N atoms with zero total charge.
def canonical_fraction(number, u_over_kt):
    pairs = np.arange(number // 2 + 1)
    neutral = number - 2 * pairs
    logs = (gammaln(number + 1) - 2 * gammaln(pairs + 1)
            - gammaln(neutral + 1) + neutral * np.log(2) - pairs * u_over_kt)
    weights = np.exp(logs - logs.max())
    return (weights * neutral).sum() / weights.sum() / number


canonical_limit = crossing_fraction(-4.0, 1.0)
f_small = canonical_fraction(400, -4.0)
f_large = canonical_fraction(4000, -4.0)
assert abs(f_large / canonical_limit - 1) < 1 / 4000
assert 8 < (f_small - canonical_limit) / (f_large - canonical_limit) < 12
assert abs(4000 * (f_large / canonical_limit - 1) - 0.5) < 0.05

# Rough example parameters: energies from the valence-band edge.
temperature, gap = 1000.0, 3.2
level_plus_zero, level_zero_minus = 2.5, 1.5
u_value = level_zero_minus - level_plus_zero
hydrogen = 1e17       # cm^-3
band_mass = 1.0       # density-of-states mass / electron mass, both bands
permittivity = 10.0
kt = K_EV * temperature
mu_cross, populations = fock_crossing(level_plus_zero, u_value, kt)
f_cross = crossing_fraction(u_value, kt)
assert np.isclose(populations[1], f_cross, rtol=1e-7)


def band_density(temp):
    mass = band_mass * const.m_e
    return 2 * (mass * const.k * temp / (2 * np.pi * const.hbar**2))**1.5 / 1e6


def neutrality(donors=0.0, band_gap=gap):
    """Solve charge balance; return mu, populations, electrons and holes."""
    states = band_density(temperature)

    def charge(mu):
        p = fock_populations(level_plus_zero, u_value, mu, kt)
        electrons = states * np.exp((mu - band_gap) / kt)
        holes = states * np.exp(-mu / kt)
        return (p[0] - p[2]) + (donors + holes - electrons) / hydrogen
    mu = brentq(charge, 1.0, 2.7, xtol=1e-13)
    return (mu, fock_populations(level_plus_zero, u_value, mu, kt),
            states * np.exp((mu - band_gap) / kt), states * np.exp(-mu / kt))


mu_free, pop_free, electrons, holes = neutrality()
_, pop_narrow, electrons_narrow, _ = neutrality(band_gap=gap - 0.3)
donors = 5e16
mu_doped, pop_doped, _, _ = neutrality(donors=donors)
net = pop_doped[0] - pop_doped[2]
assert np.isclose(pop_doped[1], f_cross * np.sqrt(1 - net**2), rtol=0.005)

# Carrier density from the Fermi-Dirac momentum integral.
eta = (gap - mu_free) / kt
momentum_scale = np.sqrt(2 * band_mass * const.m_e * const.k * temperature)
fermi_integral = quad(lambda u: u**2 * np.exp(-u**2)
                      / (1 + np.exp(-u**2 - eta)), 0, 10, epsabs=1e-13)[0]
electrons_fd = (8 * np.pi * momentum_scale**3 / const.h**3
                * np.exp(-eta) * fermi_integral / 1e6)
assert np.isclose(electrons_fd, electrons, rtol=1e-5)
degeneracy_parameter = np.exp(-eta)

# Quantum vibrations with illustrative mode energies in eV.
modes = {"plus": [0.35, 0.10, 0.10], "zero": [0.25, 0.10, 0.10],
         "minus": [0.15, 0.15, 0.15]}


def vibrational_weight(energies):
    return np.prod([1 / (2 * np.sinh(e / (2 * kt))) for e in energies])


for energies in modes.values():
    explicit = np.prod([np.exp(-e * (np.arange(500) + 0.5) / kt).sum()
                        for e in energies])
    assert np.isclose(explicit, vibrational_weight(energies), rtol=1e-10)
vib = {name: vibrational_weight(energies) for name, energies in modes.items()}
r_vib = np.sqrt(vib["plus"] * vib["minus"]) / vib["zero"]
f_vib = crossing_fraction(u_value, kt, r_vib)
site_numbers = np.array([4, 4, 1])
r_sites = np.sqrt(site_numbers[0] * site_numbers[2]) / site_numbers[1]
f_sites = crossing_fraction(u_value, kt, r_sites)

# Ionic screening and pairing; lengths in nm and densities in nm^-3.
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
ion_density = hydrogen * (1 - f_cross) * 1e-21
screening_length = np.sqrt(permittivity * kt
                           / (4 * np.pi * coulomb * ion_density))
screening_shift = coulomb / (2 * permittivity * screening_length)
cloud_charge = quad(lambda s: s * np.exp(-s), 0, np.inf)[0]
cloud_potential = quad(lambda r: coulomb / permittivity
                       * np.exp(-r / screening_length)
                       / screening_length**2, 0, 40 * screening_length)[0]
charging_work = quad(lambda s: s * cloud_potential, 0, 1)[0]
assert np.isclose(cloud_charge, 1)
assert np.isclose(charging_work, screening_shift, rtol=1e-7)
f_screened = crossing_fraction(u_value - 2 * screening_shift, kt)
contact = 0.3


def pairing_parameter(temp):
    """Bound opposite-ion volume times density of one ion species."""
    length = coulomb / (permittivity * K_EV * temp)
    volume = quad(lambda r: 4 * np.pi * r**2 * np.exp(length / r),
                  contact, length / 2, limit=200)[0]
    return volume * ion_density / 2


# Electron emission from H- by detailed balance with capture on H0.
cross_section = 1e-15  # cm^2


def emission_time(temp):
    thermal = K_EV * temp
    speed = 100 * np.sqrt(3 * const.k * temp / (band_mass * const.m_e))
    mu, p = fock_crossing(level_plus_zero, u_value, thermal)
    free = band_density(temp) * np.exp((mu - gap) / thermal)
    rate = cross_section * speed * free * p[1] / p[2]
    closed = (2 * cross_section * speed * band_density(temp)
              * np.exp(-(gap - level_zero_minus) / thermal))
    assert np.isclose(rate, closed, rtol=1e-6)
    return 1 / rate


time_hot, time_room = emission_time(temperature), emission_time(300.0)
formula_units = 4.8e22  # rough SiC formula units per cm^3

print(f"Temperature: {temperature:.0f} K")
print(f"kT: {kt:.5f} eV")
print(f"Band gap (rough): {gap:.1f} eV")
print(f"Level (+/0) above valence band: {level_plus_zero:.1f} eV")
print(f"Level (0/-) above valence band: {level_zero_minus:.1f} eV")
print(f"U: {u_value:.1f} eV")
print(f"|U|/(2kT): {-u_value / (2 * kt):.4f} (no unit)")
print(f"mu at equal populations: {mu_cross:.4f} eV")
print(f"H+ fraction at crossing: {populations[0]:.6f} (no unit)")
print(f"H0 fraction at crossing: {f_cross:.4e} (no unit)")
print(f"H- fraction at crossing: {populations[2]:.6f} (no unit)")
print(f"Hydrogen density: {hydrogen:.1e} cm^-3")
print(f"Neutral density: {hydrogen * f_cross:.3e} cm^-3")
for temp in (300, 500, 1500):
    print(f"H0 fraction at {temp} K: "
          f"{crossing_fraction(u_value, K_EV * temp):.3e} (no unit)")
print(f"Lattice model bare U: {bare_u:.1f} eV")
print(f"Lattice coupling: {coupling:.1f} eV/angstrom")
print(f"Lattice stiffness: {stiffness:.1f} eV/angstrom^2")
print(f"Lattice model relaxed U: {relaxed_u:.1f} eV")
print(f"Canonical test, |U|/kT = 4, limit: {canonical_limit:.7f} (no unit)")
print(f"Canonical sum, 400 atoms: {f_small:.7f} (no unit)")
print(f"Canonical sum, 4000 atoms: {f_large:.7f} (no unit)")
for trial in (-0.9, -1.1):
    print(f"H0 fraction if U = {trial:.1f} eV: "
          f"{crossing_fraction(trial, kt):.3e} (no unit)")
for name, energies in modes.items():
    print(f"Modes H {name}: " + ", ".join(f"{e:.2f}" for e in energies) + " eV")
print(f"Vibrational R: {r_vib:.4f} (no unit)")
print(f"H0 fraction with vibrations: {f_vib:.3e} (no unit)")
print("Site numbers +,0,-: " + ", ".join(map(str, site_numbers)) + " (no unit)")
print(f"Site-number R: {r_sites:.3f} (no unit)")
print(f"H0 fraction with these sites: {f_sites:.3e} (no unit)")
print(f"Density-of-states mass: {band_mass:.1f} electron masses")
print(f"Electrons at neutrality: {electrons:.2e} cm^-3")
print(f"Holes at neutrality: {holes:.2e} cm^-3")
print(f"H0 change from carriers: {pop_free[1] / f_cross - 1:.1e} (relative)")
print(f"Electrons, gap 0.3 eV smaller: {electrons_narrow:.2e} cm^-3")
print(f"H0 change, smaller gap: {pop_narrow[1] / f_cross - 1:.1e} (relative)")
print(f"Donor density tried: {donors:.1e} cm^-3")
print(f"mu with donors: {mu_doped:.4f} eV")
print(f"Net H charge with donors: {net:.4f} e per H")
print(f"H0 with donors / H0 at crossing: {pop_doped[1] / f_cross:.4f} (no unit)")
print(f"Carrier degeneracy exp[(mu-Ec)/kT]: {degeneracy_parameter:.1e} (no unit)")
print(f"Relative permittivity: {permittivity:.0f} (no unit)")
print(f"Screening length: {screening_length:.2f} nm")
print(f"Screening shift per ion: {screening_shift:.5f} eV")
print(f"H0 change from screening: {f_screened / f_cross - 1:.3f} (relative)")
print(f"Pair contact distance: {contact:.1f} nm")
print(f"Pairing parameter, 1000 K: {pairing_parameter(1000):.2e} (no unit)")
print(f"Pairing parameter, 300 K: {pairing_parameter(300):.2e} (no unit)")
print(f"H per SiC formula unit: {hydrogen / formula_units:.1e} (no unit)")
print(f"Capture cross-section: {cross_section:.0e} cm^2")
print(f"Electron emission time, 1000 K: {time_hot:.2e} s")
print(f"Electron emission time, 300 K: {time_room:.2e} s")
print("done: every assertion held")
```

Printed output:

```
Temperature: 1000 K
kT: 0.08617 eV
Band gap (rough): 3.2 eV
Level (+/0) above valence band: 2.5 eV
Level (0/-) above valence band: 1.5 eV
U: -1.0 eV
|U|/(2kT): 5.8023 (no unit)
mu at equal populations: 2.0000 eV
H+ fraction at crossing: 0.498494 (no unit)
H0 fraction at crossing: 3.0116e-03 (no unit)
H- fraction at crossing: 0.498494 (no unit)
Hydrogen density: 1.0e+17 cm^-3
Neutral density: 3.012e+14 cm^-3
H0 fraction at 300 K: 3.984e-09 (no unit)
H0 fraction at 500 K: 9.125e-06 (no unit)
H0 fraction at 1500 K: 2.047e-02 (no unit)
Lattice model bare U: 0.4 eV
Lattice coupling: 2.8 eV/angstrom
Lattice stiffness: 5.6 eV/angstrom^2
Lattice model relaxed U: -1.0 eV
Canonical test, |U|/kT = 4, limit: 0.1192029 (no unit)
Canonical sum, 400 atoms: 0.1193520 (no unit)
Canonical sum, 4000 atoms: 0.1192178 (no unit)
H0 fraction if U = -0.9 eV: 5.367e-03 (no unit)
H0 fraction if U = -1.1 eV: 1.688e-03 (no unit)
Modes H plus: 0.35, 0.10, 0.10 eV
Modes H zero: 0.25, 0.10, 0.10 eV
Modes H minus: 0.15, 0.15, 0.15 eV
Vibrational R: 0.6540 (no unit)
H0 fraction with vibrations: 4.597e-03 (no unit)
Site numbers +,0,-: 4, 4, 1 (no unit)
Site-number R: 0.500 (no unit)
H0 fraction with these sites: 6.005e-03 (no unit)
Density-of-states mass: 1.0 electron masses
Electrons at neutrality: 1.37e+14 cm^-3
Holes at neutrality: 1.27e+10 cm^-3
H0 change from carriers: -9.4e-07 (relative)
Electrons, gap 0.3 eV smaller: 4.26e+15 cm^-3
H0 change, smaller gap: -9.1e-04 (relative)
Donor density tried: 5.0e+16 cm^-3
mu with donors: 2.0472 eV
Net H charge with donors: -0.4976 e per H
H0 with donors / H0 at crossing: 0.8670 (no unit)
Carrier degeneracy exp[(mu-Ec)/kT]: 8.9e-07 (no unit)
Relative permittivity: 10 (no unit)
Screening length: 21.86 nm
Screening shift per ion: 0.00329 eV
H0 change from screening: -0.037 (relative)
Pair contact distance: 0.3 nm
Pairing parameter, 1000 K: 2.68e-03 (no unit)
Pairing parameter, 300 K: 1.38e+02 (no unit)
H per SiC formula unit: 2.1e-06 (no unit)
Capture cross-section: 1e-15 cm^2
Electron emission time, 1000 K: 5.67e-05 s
Electron emission time, 300 K: 6.18e+16 s
done: every assertion held
```
